PROBLEM: ADIABATIC OR NON-ADIABATIC HOPPING IN A V₂O₅–TeO₂ GLASS

A V₂O₅–TeO₂ glass at T = 400 K is modelled as pairs of equivalent vanadium sites. Each pair shares one excess electron, which forms a small polaron on one site or the other. The model has these assumed parameters:

- reorganisation energy λ = 1.6 eV
- vibrational frequency ν = 8 × 10¹² s⁻¹, with ω = 2πν
- electronic coupling J = 0.01 eV for a weak link A and J = 0.08 eV for a strong link B

Find the coupling J* at which the two limiting prefactors of the hopping rate are equal. Classify both links, and calculate their hopping rates W.

Conventions: J > 0 is the magnitude of the off-diagonal matrix element between the two site states, so the adiabatic surfaces are 2J apart at the crossing. W is the rate from one site to the other. The vibration is classical and in thermal equilibrium before each attempt.

SOLUTION

Step 1. Draw the two energy curves in words

Let x be the vibrational coordinate, M its mass and d the distance between the two minima. With the electron on site 1 or site 2, the energies are

U₁ = ½Mω²x², U₂ = ½Mω²(x − d)², λ = ½Mω²d².

Predict: where do they cross, and how high?

They cross at x = d/2, at the energy E_a = λ/4 = 0.400 eV. The classical one-way flux arriving there from well 1 is

(kT/2πM)^(1/2) × (Mω²/2πkT)^(1/2) × exp(−E_a/kT) = ν exp(−E_a/kT).

So ν is the attempt frequency. What remains is the chance κ that an arrival ends in a transfer.

Step 2. Find the chance of transfer in one passage

For a passage at constant speed v through a linear crossing, the Landau–Zener formula gives the probability of changing site state:

P(v) = 1 − exp[−2πJ²/(ħvΔF)], ΔF = Mω²d = ω(2λM)^(1/2).

Predict: which average of the speed is needed?

The exponent contains 1/v, and arrivals are weighted by the flux, v exp(−Mv²/2kT). Hence

⟨1/v⟩ = ∫exp(−Mv²/2kT)dv / ∫v exp(−Mv²/2kT)dv = (πM/2kT)^(1/2),

with both integrals from 0 to ∞. The interpolation replaces 1/v in the exponent by this average. The mass cancels, and with ħω = hν

P = 1 − exp(−γ), γ = π^(3/2)J²/[hν(λkT)^(1/2)].

Step 3. Count the repeated passages

Suppose the electron does not change site in the first passage. The system then climbs curve 1 beyond the crossing, turns and comes back. Take the same P for every passage, add probabilities without interference, and let no energy be lost between passages.

Predict: is the total chance of transfer larger or smaller than P?

Let s be the chance of eventual transfer when the system is about to return along curve 1. It must first change to curve 2, with probability P. It then turns on the other side and meets the crossing again. There it either stays on curve 2 and reaches well 2, with probability 1 − P, or changes back to curve 1 and restores the earlier situation. Thus

s = P[(1 − P) + Ps], so s = P/(1 + P).

The total is

κ = P + (1 − P)s = 2P/(1 + P).

For 0 < P < 1 this is larger than P, because a missed first passage leaves further chances.

Step 4. Include the lowering of the barrier

The coupling also changes the energy surface. With u = 1 − 2x/d, the lower adiabatic surface is

E₋ = λ(1 + u²)/4 − (λ²u²/4 + J²)^(1/2).

Its top, at u = 0, lies at λ/4 − J. For J < λ/2, its minima satisfy u² = 1 − 4J²/λ² and lie at −J²/λ. The barrier is therefore

E_b = λ/4 − J + J²/λ = (λ − 2J)²/(4λ).

The model uses this barrier in the Boltzmann factor and keeps ν and P as found above:

W = κν exp(−E_b/kT).

Step 5. Match the limiting prefactors

Predict: what does κ become when γ is very small, and when it is very large?

For γ → 0, P → γ and κ → 2γ. The non-adiabatic prefactor is

2γν = (J²/ħ)[π/(λkT)]^(1/2).

Fermi's golden rule provides a check. The gap U₂ − U₁ has a Gaussian distribution of mean λ and variance 2λkT. Its density at zero gap, multiplied by 2πJ²/ħ, gives the same prefactor times exp(−E_a/kT). The barrier agrees too, since E_b → E_a as J → 0.

For γ → ∞, κ → 1 and the adiabatic prefactor is ν.

Setting 2γν = ν gives γ = ½. With λ = 4E_a and hν = ħω, this becomes

J* = (E_a kT/π)^(1/4) (ħω/π)^(1/2).

Now insert kT = 0.0345 eV and ħω = 0.0331 eV:

J* = (0.400 eV × 0.0345 eV/π)^(1/4) × (0.0331 eV/π)^(1/2) = 0.0264 eV.

The units are eV^(1/2) × eV^(1/2) = eV, as required.

Predict: is κ equal to 1 at J*?

No. There γ = ½, so κ = 2(1 − e^(−1/2))/(2 − e^(−1/2)) = 0.565. J* marks where the extrapolated limits meet, within a continuous crossover.

Step 6. Classify the links

The definition of J* turns the exponent into γ = ½(J/J*)². Before reading the values, decide on which side of J* each link lies.

Link A:
γ = ½(0.01 eV/0.0264 eV)² = 0.0717
P = 0.0692
κ = 0.129
J < J*, so the link is on the non-adiabatic side.

Link B:
γ = ½(0.08 eV/0.0264 eV)² = 4.59
P = 0.990
κ = 0.995
J > J*, so the link is on the adiabatic side.

Step 7. Calculate the rates

Link A:
E_b = (1.6 eV − 2 × 0.01 eV)²/(4 × 1.6 eV) = 0.390 eV
W = 0.129 × 8 × 10¹² s⁻¹ × exp(−0.390 eV/0.0345 eV) = 1.26 × 10⁷ s⁻¹

Link B:
E_b = (1.6 eV − 2 × 0.08 eV)²/(4 × 1.6 eV) = 0.324 eV
W = 0.995 × 8 × 10¹² s⁻¹ × exp(−0.324 eV/0.0345 eV) = 6.59 × 10⁸ s⁻¹

Predict: does the larger κ account for the whole difference between the rates?

It does not. The ratio W_B/W_A = 52.3 is the product of a factor 7.69 from κ and a factor 6.80 from the lower barrier.

ANSWER

In this model J* = 0.0264 eV at 400 K. Link A hops on the non-adiabatic side at 1.26 × 10⁷ s⁻¹, and link B on the adiabatic side at 6.59 × 10⁸ s⁻¹.